# Effective on-site interaction of two polarons in the Hubbard-Holstein model: verification in Python

```python
"""
Result under test: in the Hubbard-Holstein model the on-site interaction
between two relaxed electrons is U_eff = U - 2*E_p, with E_p = g**2 * w.
U: bare on-site repulsion, w: phonon energy, g: dimensionless coupling,
E_p: relaxation energy of one electron on an isolated site, t: hopping.
Energies are in eV and lengths in angstrom. Zero-point energy is left out.
The untransformed model is diagonalized in a truncated phonon basis and
compared with the formulas that follow from the Lang-Firsov transformation.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm, eigh
from scipy.optimize import minimize_scalar
from scipy.stats import poisson


def ladder(size):
    return np.diag(np.sqrt(np.arange(1, size)), 1)


def driven_mode(w, force, size=120):
    """Phonon Hamiltonian w*b'b + force*(b + b')."""
    b = ladder(size)
    return w * np.diag(np.arange(size)) + force * (b + b.T)


def site_hamiltonian(n, U, w, g, size=120):
    h = driven_mode(w, g * w * n, size)
    return h + (U if n == 2 else 0.0) * np.eye(size)


def dimer_levels(electrons, U, w, g, t, size=80):
    """Two-site levels; the sum and difference phonon modes separate."""
    total_mode = driven_mode(w, g * w * electrons / np.sqrt(2), size)
    offset = np.linalg.eigvalsh(total_mode)[0]
    if electrons == 1:
        differences, hop = [1, -1], -t
    else:  # singlet states: pair left, one on each site, pair right
        differences, hop = [2, 0, -2], -np.sqrt(2) * t
    count = len(differences)
    h = np.kron(hop * (np.eye(count, k=1) + np.eye(count, k=-1)),
                np.eye(size))
    for k, diff in enumerate(differences):
        block = driven_mode(w, g * w * diff / np.sqrt(2), size)
        if abs(diff) == 2:
            block = block + U * np.eye(size)
        h[k * size:(k + 1) * size, k * size:(k + 1) * size] += block
    return np.linalg.eigvalsh(h) + offset


# Inputs
U, E_p, w, t = 1.0, 0.6, 0.1, 0.1
g = np.sqrt(E_p / w)
U_eff = U - 2 * E_p

# Numerical unitary transformation, for attractive and repulsive cases
for U_test, w_test, g_test in [(U, w, g), (0.7, 0.08, 1.3)]:
    b = ladder(120)
    ground = []
    for n in range(3):
        h = site_hamiltonian(n, U_test, w_test, g_test)
        S = g_test * n * (b.T - b)
        transformed = expm(S) @ h @ expm(-S)
        shift = -g_test**2 * w_test * n**2 + (U_test if n == 2 else 0.0)
        expected = np.diag(w_test * np.arange(8) + shift)
        assert np.allclose(transformed[:8, :8], expected, atol=1e-7)
        ground.append(np.linalg.eigvalsh(h)[0])
    numerical = ground[2] + ground[0] - 2 * ground[1]
    assert abs(numerical - (U_test - 2 * g_test**2 * w_test)) < 1e-8

site_levels = [np.linalg.eigvalsh(site_hamiltonian(n, U, w, g))
               for n in range(3)]
E0, E1, E2 = [levels[0] for levels in site_levels]
U_eff_numerical = E2 + E0 - 2 * E1

# Phonon overlaps for one hop, from numerical eigenvectors
size = 80
left = eigh(driven_mode(w, g * w / np.sqrt(2), size))[1]
right = eigh(driven_mode(w, -g * w / np.sqrt(2), size))[1]
overlaps = left[:, 0] @ right[:, :25]
assert np.allclose(overlaps**2, poisson.pmf(np.arange(25), 2 * g**2),
                   atol=1e-8)
dressed_hop = t * np.exp(-g**2)
assert abs(t * abs(overlaps[0]) - dressed_hop) < 1e-9

# Cost of moving one electron out of a pair with the lattice frozen
pair_mode = driven_mode(w, 2 * g * w / np.sqrt(2), size)
pair_vector = eigh(pair_mode)[1][:, 0]
frozen_cost = (pair_vector @ driven_mode(w, 0.0, size) @ pair_vector
               - pair_vector @ pair_mode @ pair_vector - U)
assert abs(frozen_cost - (4 * E_p - U)) < 1e-8
relaxed_cost = 2 * E1 - E2 - E0

# Second-order hopping shifts per bond
m = np.arange(100)
weights = poisson.pmf(m, 2 * g**2)


def bond_shifts(hopping):
    single = -hopping**2 * np.sum(weights[1:] / (m[1:] * w))
    pair = -2 * hopping**2 * np.sum(weights / (-U_eff + m * w))
    return single, pair


# Averaging the two lowest levels removes the tunnel splitting
small_t = 0.02
single_small, pair_small = bond_shifts(small_t)
single_exact = np.mean(dimer_levels(1, U, w, g, small_t)[:2]) - E1
pair_exact = np.mean(dimer_levels(2, U, w, g, small_t)[:2]) - E2
assert abs(single_exact / single_small - 1) < 0.02
assert abs(pair_exact / pair_small - 1) < 0.02

single_shift, pair_shift = bond_shifts(t)
dimer_binding = (dimer_levels(2, U, w, g, t)[0]
                 - 2 * dimer_levels(1, U, w, g, t)[0])
assert abs(dimer_binding - U_eff) < 0.02
neighbours = 2
chain_binding = (U_eff + neighbours * (pair_shift - 2 * single_shift)
                 + 2 * neighbours * dressed_hop)

# Thermal sums at the temperature of use
temperature = 358.15
kT = const.k * temperature / const.e
partition = [np.sum(np.exp(-levels / kT)) for levels in site_levels]
free_energy = -kT * np.log(partition)
U_eff_thermal = free_energy[2] + free_energy[0] - 2 * free_energy[1]
assert abs(U_eff_thermal - U_eff) < 1e-7
density = 0.01
pair_factor = np.exp(-U_eff / kT)
qa, qb = pair_factor * (2 - density), 2 * (1 - density)
activity = (-qb + np.sqrt(qb**2 + 4 * qa * density)) / (2 * qa)
fugacity = activity * partition[0] / partition[1]
site_weights = np.array([partition[0], 2 * fugacity * partition[1],
                         fugacity**2 * partition[2]])
probabilities = site_weights / site_weights.sum()
assert abs(probabilities[1] + 2 * probabilities[2] - density) < 1e-8
paired_fraction = 2 * probabilities[2] / density

# Field and screened neighbour repulsion
spacing = 3.0
field_MV_cm = 1.0
field_step = field_MV_cm * 1e8 * spacing * 1e-10
field_distance = -U_eff / field_step * spacing
permittivity = 100.0
neighbour_repulsion = const.e / (4 * np.pi * const.epsilon_0
                                 * permittivity * spacing * 1e-10)

# Anharmonic bonds: six oxygen atoms moving outward together
oxygen_mass = 16.0
stiffness = (oxygen_mass * const.atomic_mass
             * (w * const.e / const.hbar)**2 / const.e * 1e-20)
bond_force = np.sqrt(2 * E_p * stiffness / 6)
morse_width = 1.5
depth = stiffness / (2 * morse_width**2)


def harmonic(d):
    return stiffness * d**2 / 2


def unopposed(d):
    return depth * (1 - np.exp(-morse_width * d))**2


def balanced(d):
    return (unopposed(d) + unopposed(-d)) / 2


def relaxed(potential, n):
    result = minimize_scalar(lambda d: 6 * (potential(d) - n * bond_force * d),
                             bounds=(0.0, 0.45), method="bounded",
                             options={"xatol": 1e-10})
    return result.fun, result.x


def interaction(potential):
    return U + relaxed(potential, 2)[0] - 2 * relaxed(potential, 1)[0]


assert abs(interaction(harmonic) - U_eff) < 1e-7
U_unopposed, U_balanced = interaction(unopposed), interaction(balanced)
assert U_unopposed < U_eff < U_balanced
move_one, move_two = relaxed(harmonic, 1)[1], relaxed(harmonic, 2)[1]

hartree_eV = const.physical_constants["Hartree energy in eV"][0]
U_compact = 3.0

print(f"Bare repulsion U: {U:.2f} eV")
print(f"Single-polaron relaxation energy E_p: {E_p:.2f} eV")
print(f"Phonon energy: {w:.2f} eV")
print(f"Bare hopping t: {t:.2f} eV")
print(f"Coupling g: {g:.4f} (dimensionless)")
print(f"g squared: {g**2:.3f} (dimensionless)")
print(f"Site energy, one electron: {E1:.4f} eV")
print(f"Site energy, two electrons: {E2:.4f} eV")
print(f"U_eff from formula: {U_eff:.4f} eV")
print(f"U_eff from diagonalization: {U_eff_numerical:.4f} eV")
print(f"U_eff converted: {U_eff / hartree_eV:.6f} hartree")
print(f"Largest U for attraction: {2 * E_p:.2f} eV")
print(f"Rough compact Ti 3d repulsion: {U_compact:.1f} eV")
print(f"U_eff with that repulsion: {U_compact - 2 * E_p:.2f} eV")
print(f"Pair separation cost, relaxed: {relaxed_cost:.4f} eV")
print(f"Pair separation cost, frozen: {frozen_cost:.4f} eV")
print(f"Mean phonons just after a frozen-lattice hop: {2 * g**2:.2f}")
print(f"Zero-phonon hopping: {dressed_hop:.3e} eV")
print(f"Single shift per bond: {single_shift:.5f} eV")
print(f"Pair shift per bond: {pair_shift:.5f} eV")
print(f"Two-site E(2)-2E(1), with hopping: {dimer_binding:.5f} eV")
print(f"Chain E(2)-2E(1), estimate: {chain_binding:.5f} eV")
print(f"Free-electron chain band bottom: {-2 * t:.2f} eV")
print(f"Temperature of use: {temperature:.2f} K")
print(f"Thermal energy kT: {kT:.5f} eV")
print(f"U_eff from thermal sums: {U_eff_thermal:.4f} eV")
print(f"Pair factor exp(-U_eff/kT): {pair_factor:.1f}")
print(f"Electron density: {density:.3f} per site")
print(f"Activity lambda: {activity:.6f}")
print(f"Fraction of electrons in pairs, no hopping: {paired_fraction:.3f}")
print(f"Site spacing: {spacing:.2f} angstrom")
print(f"Field: {field_MV_cm:.1f} MV/cm")
print(f"Field energy per spacing: {field_step:.4f} eV")
print(f"Separation repaying binding, no repulsion: {field_distance:.1f} angstrom")
print(f"Rough static permittivity: {permittivity:.0f} (relative)")
print(f"Neighbour repulsion, full static screening: {neighbour_repulsion:.4f} eV")
print(f"Oxygen mass: {oxygen_mass:.1f} u")
print(f"Mode stiffness: {stiffness:.2f} eV/angstrom^2")
print(f"Oxygen shift, one electron: {move_one:.4f} angstrom")
print(f"Oxygen shift, two electrons: {move_two:.4f} angstrom")
print(f"Morse width parameter: {morse_width:.2f} 1/angstrom")
print(f"U_eff, unopposed Morse bonds: {U_unopposed:.3f} eV")
print(f"U_eff, balanced Morse bonds: {U_balanced:.3f} eV")
print("success")
```

Printed output:

```
Bare repulsion U: 1.00 eV
Single-polaron relaxation energy E_p: 0.60 eV
Phonon energy: 0.10 eV
Bare hopping t: 0.10 eV
Coupling g: 2.4495 (dimensionless)
g squared: 6.000 (dimensionless)
Site energy, one electron: -0.6000 eV
Site energy, two electrons: -1.4000 eV
U_eff from formula: -0.2000 eV
U_eff from diagonalization: -0.2000 eV
U_eff converted: -0.007350 hartree
Largest U for attraction: 1.20 eV
Rough compact Ti 3d repulsion: 3.0 eV
U_eff with that repulsion: 1.80 eV
Pair separation cost, relaxed: 0.2000 eV
Pair separation cost, frozen: 1.4000 eV
Mean phonons just after a frozen-lattice hop: 12.00
Zero-phonon hopping: 2.479e-04 eV
Single shift per bond: -0.00919 eV
Pair shift per bond: -0.01528 eV
Two-site E(2)-2E(1), with hopping: -0.19629 eV
Chain E(2)-2E(1), estimate: -0.19281 eV
Free-electron chain band bottom: -0.20 eV
Temperature of use: 358.15 K
Thermal energy kT: 0.03086 eV
U_eff from thermal sums: -0.2000 eV
Pair factor exp(-U_eff/kT): 652.1
Electron density: 0.010 per site
Activity lambda: 0.002116
Fraction of electrons in pairs, no hopping: 0.580
Site spacing: 3.00 angstrom
Field: 1.0 MV/cm
Field energy per spacing: 0.0300 eV
Separation repaying binding, no repulsion: 20.0 angstrom
Rough static permittivity: 100 (relative)
Neighbour repulsion, full static screening: 0.0480 eV
Oxygen mass: 16.0 u
Mode stiffness: 38.28 eV/angstrom^2
Oxygen shift, one electron: 0.0723 angstrom
Oxygen shift, two electrons: 0.1446 angstrom
Morse width parameter: 1.50 1/angstrom
U_eff, unopposed Morse bonds: -0.950 eV
U_eff, balanced Morse bonds: -0.148 eV
success
```
